# How does the avalanche triggering probability scale above breakdown?

**Question.** I am modelling a gated single-photon diode of the InP/InGaAs type, in which a hole enters the multiplication layer. Electrons drift towards $+x$, holes towards $-x$, and the layer fills $0<x<W$. With ionisation coefficients $\alpha$ (electrons) and $\beta$ (holes), the Oldham–McIntyre equations are

$$\frac{dP_e}{dx}=-(1-P_e)\,\alpha P,\qquad \frac{dP_h}{dx}=(1-P_h)\,\beta P,$$

$$P=P_e+P_h-P_eP_h,\qquad P_e(W)=P_h(0)=0 .$$

For $\alpha=\beta$ I find $P\approx2(\delta-1)$ just above breakdown, with $\delta=\int_0^W\alpha\,dx$. What replaces this for hole injection with $\beta\neq\alpha$, and which parameters set the voltage scale?

---

**Answer.** The slope 2 survives for every constant ratio $k=\beta/\alpha$, provided you count hole ionisations from their own threshold. The voltage scale then follows from how fast $\beta$ grows with field.

## One equation for the injected hole

Let $r=1/k=\alpha/\beta$ be constant, and define

$$B=\int_0^W\beta\,dx,\qquad p=P_h(W),\qquad \Lambda=-\ln(1-p).$$

Integrating the two equations gives $\Lambda=\int_0^W\beta P\,dx$ and $-\ln[1-P_e(0)]=\int_0^W\alpha P\,dx$. Hence

$$1-P_e(0)=(1-p)^r,\quad\text{or}\quad 1-P_h(W)=[1-P_e(0)]^k .$$

Since $1-P=(1-P_e)(1-P_h)$, the variable $u=\int_0^x\beta\,dx'$ gives

$$\frac{d}{du}\ln(1-P)=(r-1)P\quad\Rightarrow\quad\frac{d}{du}\ln\frac{1-P}{P}=r-1 .$$

At the ends, $P=P_e(0)$ and $P=p$. Integrating between them,

$$B=\Lambda+\frac{1}{1-r}\ln\frac{1-e^{-\Lambda}}{1-e^{-r\Lambda}} .\tag{1}$$

As $\Lambda\to0$ this yields the threshold

$$B_c=\frac{\ln(1/r)}{1-r}.$$

The equations also admit $p=0$. Above threshold the triggering probability is the nonzero root, because the extinction probability of a branching process is the smallest non-negative solution of its self-consistency equations.

For $r\to1$, $P$ is constant across the layer, $B=\delta$, and (1) becomes $1-P=e^{-P\delta}$.

## A bound that holds for all $r$

With $h(z)=z/(e^z-1)$, differentiating (1) gives

$$\frac{dB}{d\Lambda}=1+\frac{h(\Lambda)-h(r\Lambda)}{(1-r)\Lambda}=1+h'(\xi),$$

where $\xi$ lies between $r\Lambda$ and $\Lambda$ by the mean value theorem. For $z>0$,

$$h'(z)+\tfrac12=\frac{\sinh z-z}{4\sinh^2(z/2)}>0,$$

and $h'(z)<0$ because $e^{-z}>1-z$. So $\tfrac12<dB/d\Lambda<1$. There is one nonzero root above $B_c$ and none below it. With $\varepsilon=B-B_c>0$,

$$1-e^{-\varepsilon}<p<1-e^{-2\varepsilon}.\tag{2}$$

The crossover from rare to likely triggering therefore sits at $\varepsilon$ of order one, whatever $r$ is.

## Small and large regimes

**Just above threshold.** Expanding (1) at fixed $r$ gives $B=B_c+p/2+(7+r)p^2/24+\dots$, so

$$p=2\varepsilon-\frac{7+r}{3}\varepsilon^2+\dots\tag{3}$$

For $r=1$ this is $P=2(\delta-1)-\tfrac83(\delta-1)^2+\dots$. The linear term reaches 1 at $\varepsilon=1/2$, which I take as the crossover point.

**Far above threshold.** For $B\to\infty$ at fixed $r$, expanding the logarithm in (1) gives

$$1-p\simeq e^{-B}\left[1+\frac{e^{-rB}-e^{-B}}{1-r}\right].\tag{4}$$

The leading term is the probability that the injected hole crosses without ionising. At $r=1$ the fraction becomes $Be^{-B}$.

**Weak electron feedback, $r\to0$ at fixed $p$:**

$$B=\Lambda+\ln\frac{p}{r\Lambda}+r\left[\frac{\Lambda}{2}+\ln\frac{p}{r\Lambda}\right]+\dots$$

The threshold moves out as $\ln(1/r)$. For $1\ll\Lambda\ll1/r$ the failure probability is $1-p\simeq e^{-B}/(r\Lambda)$. It crosses to $e^{-B}$ around $r\Lambda=1$.

**Strong electron feedback, $r\to\infty$ at fixed $B$:**

$$p=1-e^{-B}-\frac{e^{-B}}{r}\ln\frac{1}{1-e^{-B}}+\dots$$

Here $B_c\to0$, and to leading order one ionisation by the hole is enough. This form requires $r\Lambda\gg1$.

## From ionisations to volts

Take a uniform field $F$ in the multiplication layer and the model law $\beta=A\,e^{-F_0/F}$, with $\alpha=r\beta$ and no ionisation elsewhere. Let the stack be fully depleted over a thickness $D$, with fixed charge and one permittivity. An excess bias $V_{ex}$ then adds $V_{ex}/D$ to the field. The inputs combine into three dimensionless groups: $r$, $AW$ and $V_{ex}/(F_0D)$.

Breakdown requires $AW>B_c$ and occurs at

$$F_b=\frac{F_0}{g},\qquad g=\ln\frac{AW}{B_c}.$$

With $y=V_{ex}/(F_bD)$,

$$B=B_c\exp\frac{g\,y}{1+y}.$$

Inserting this into (3) gives

$$p=v-Cv^2+\dots,\qquad v=\frac{V_{ex}}{V_1},\qquad V_1=\frac{F_bD}{2B_cg}=\frac{F_0D}{2B_cg^2},$$

$$C=\frac{7+r}{12}-\frac{1-2/g}{4B_c}.$$

The scaling of $V_1$ follows:

- It is proportional to $D$ at fixed $W$.
- At fixed $D$, $d\ln V_1/d\ln W=-2/g$.
- As $AW\to B_c$ from above, $g\to0$ and $V_1$ diverges as $g^{-2}$.

At the other end, $V_{ex}\gg F_bD$, the ionisation number saturates: $B\to AW(1-F_0D/V_{ex})$ once $V_{ex}\gg F_0D$ as well.

## Numbers for a model diode

I assume $k=$ 2, $W=$ 1000 nm, $D=$ 3000 nm, $A=$ 2 × 10⁶ cm⁻¹ and $F_0=$ 2 × 10⁶ V/cm. The results belong to this model. They are:

- $B_c=$ 1.39 and $g=$ 4.97
- $F_b=$ 4.02 × 10⁵ V/cm
- $V_1=$ 8.76 V and $C=$ 0.517

| $V_{ex}$ (V) | $B$ | $p$ from (1) | $v-Cv^2$ | $p$ from (4) |
|---|---|---|---|---|
| 1 | 1.44 | 0.108 | 0.107 | – |
| 3 | 1.56 | 0.289 | 0.282 | – |
| 10 | 2.03 | 0.676 | 0.467 | 0.808 |
| 30 | 3.73 | 0.966 | – | 0.970 |

In the first row the quadratic form agrees with (1) to within 1/100, and in the last row (4) does.

The bias for $p=1/2$ has a closed form. Put $\Lambda=\ln2$ in (1) to get $B_{1/2}$, and set $\lambda=\ln(B_{1/2}/B_c)$. Then

$$V_{1/2}=F_bD\,\frac{\lambda}{g-\lambda},$$

which is 6.13 V here.

Injecting an electron at $x=0$ instead gives $P_e(0)=1-(1-p)^r$. At 3 V that is 0.157, against 0.289 for the hole. The ratio $P_e(0)/p$ tends to $r$ at threshold and to 1 far above it.

## The length the equations leave out

Local coefficients $\alpha(F)$ and $\beta(F)$ let a carrier ionise immediately after its creation. If it starts at the band edge and gains energy from the field alone, it must first travel at least $\ell=E_g/(qF)$ to pay for a pair across the gap $E_g$. For InP, $E_g=$ 1.35 eV at 300 K (compiled value, Wing 2021). At the model's $F_b$ this gives $\ell=$ 33.6 nm, or $\ell/W=$ 0.0336.

That ratio is a fourth dimensionless group, which the equations above set to zero. At breakdown it equals $E_g\,g/(qF_0W)$, so at fixed $A$, $F_0$ and $r$ it falls with increasing $W$ once $g>1$.